# Defect Density Represented by One Vacancy in an Amorphous SiO2 Cell: a numerical check

```python
"""
Result under test: one defect in a periodic amorphous-SiO2 cell of about
200 atoms represents a defect density n = 1/V = rho*N_A/(67*M), near
3e20 cm^-3, far above rough device-quality trap densities.

Symbols: rho mass density, M molar mass of SiO2, V volume of the 201-atom
host (67 formula units), L its cubic edge, n defect density, n_b benchmark
trap density, t oxide thickness, mu mean number of defects per cell.
The defect is one missing oxygen at fixed volume, leaving 200 atoms.
Benchmark trap densities are rough orders of magnitude, used as inputs.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)

# Inputs
rho = 2.20                         # g/cm^3
mass_si, mass_o = 28.085, 15.999   # g/mol, also atomic mass units
formula_units = 67
host_atoms = 3 * formula_units
benchmarks = (1e17, 1e18)          # cm^-3, rough
areal_benchmark = 1e11             # cm^-2, rough
eps_r = 3.9
thickness_nm = 2.0

# Density estimate
molar_mass = mass_si + 2 * mass_o
n_fu = rho * const.N_A / molar_mass
n_atoms = 3 * n_fu
volume = formula_units / n_fu      # cm^3
edge = volume ** (1 / 3)           # cm
n_defect = 1 / volume
n_nominal = n_atoms / 200
areal = 1 / edge**2

# Test: tile a cell of randomly placed atoms and count inside a sphere.
# Lengths are in units of the edge; the last oxygen marks the vacancy site.
radius = 9.0
k = np.arange(-10, 10)
shifts = np.array(np.meshgrid(k, k, k, indexing="ij")).reshape(3, -1).T
sites = rng.random((host_atoms, 3))
masses = [mass_si] * formula_units + [mass_o] * (2 * formula_units)
mass_inside = 0.0
for site, mass in zip(sites, masses):
    inside = np.sum((shifts + site) ** 2, axis=1) < radius**2
    mass_inside += mass * np.count_nonzero(inside)
defects_inside = np.count_nonzero(inside)
sphere = 4 * math.pi / 3 * (radius * edge) ** 3
rho_counted = mass_inside * const.atomic_mass * 1e3 / sphere
n_counted = defects_inside / sphere
assert abs(rho_counted / rho - 1) < 0.003
# A sphere cuts a lattice unevenly, so a single site needs a wider margin.
assert abs(n_counted / n_defect - 1) < 0.03

# Test: areal density of defects in a single layer of cells, seen from above
layer = shifts[shifts[:, 2] == 0][:, :2] + sites[-1, :2]
in_disc = np.count_nonzero(np.sum(layer**2, axis=1) < radius**2)
areal_counted = in_disc / (math.pi * (radius * edge) ** 2)
assert abs(areal_counted / areal - 1) < 0.05

# The claim itself
assert 2.5e20 < n_defect < 3.5e20
assert n_defect / max(benchmarks) > 100
assert areal / areal_benchmark > 100


def mean_neighbour_distance(density):
    """Mean nearest-neighbour distance of random points in bulk."""
    return math.gamma(4 / 3) * (4 * math.pi * density / 3) ** (-1 / 3)


# Test: direct neighbour search among random points in a periodic unit box
n_points = 20000
points = rng.random((n_points, 3))
distances, _ = cKDTree(points, boxsize=1.0).query(points, k=2)
ratio_nn = distances[:, 1].mean() / mean_neighbour_distance(n_points)
assert abs(ratio_nn - 1) < 0.015


def flatband_shift(density):
    """Shift in volts for uniform positive unit charges in the oxide.

    Breakdown is ignored: at the cell density the gate-side field would be
    about 30 MV/cm, more than a real oxide film can sustain.
    """
    charge = const.e * density * 1e6
    t = thickness_nm * 1e-9
    return -charge * t**2 / (2 * eps_r * const.epsilon_0)


def flatband_numeric(density, n_grid=200):
    """Gate potential giving zero field at the semiconductor side."""
    h = thickness_nm / n_grid
    source = const.e * density * 1e6 / (eps_r * const.epsilon_0) * 1e-18
    size = n_grid - 1
    matrix = (np.diag(-2 * np.ones(size)) + np.diag(np.ones(size - 1), 1)
              + np.diag(np.ones(size - 1), -1))
    slopes = []
    for gate in (0.0, 1.0):
        rhs = -source * h**2 * np.ones(size)
        rhs[0] -= gate
        phi = np.linalg.solve(matrix, rhs)
        slopes.append((-4 * phi[-1] + phi[-2]) / (2 * h))
    return -slopes[0] / (slopes[1] - slopes[0])


for density in (n_defect,) + benchmarks:
    assert abs(flatband_numeric(density) / flatband_shift(density) - 1) < 1e-6

# Counting limits at 95 percent confidence, for independent defects.
# If defects form in pairs, more clean cells are needed.
mu_zero = -math.log(0.05)
mu_low = -math.log(0.975)
mu_high = brentq(lambda m: (1 + m) * math.exp(-m) - 0.025, 1, 20)
clean_cells = [math.ceil(mu_zero / (b * volume)) for b in benchmarks]

# Test: scatter defects over many cells, then count groups with no defect
groups = 20000
group_size = clean_cells[1]
total_cells = groups * group_size
n_scattered = round(benchmarks[1] * volume * total_cells)
cell_index = rng.integers(0, total_cells, n_scattered)
group_counts = np.bincount(cell_index // group_size, minlength=groups)
empty_fraction = np.mean(group_counts == 0)
assert abs(empty_fraction - 0.05) < 0.008

# Test: the two ends of the interval for one defect seen in one cell
n_cells = 400000
low_counts = np.bincount(
    rng.integers(0, n_cells, round(mu_low * n_cells)), minlength=n_cells)
high_counts = np.bincount(
    rng.integers(0, n_cells, round(mu_high * n_cells)), minlength=n_cells)
tail_low = np.mean(low_counts >= 1)
tail_high = np.mean(high_counts <= 1)
assert abs(tail_low - 0.025) < 0.0015
assert abs(tail_high - 0.025) < 0.0015
assert mu_low * n_defect > max(benchmarks)

# Report
print(f"mass density (input): {rho:.2f} g/cm^3")
print(f"molar mass of SiO2: {molar_mass:.3f} g/mol")
print(f"formula-unit density: {n_fu:.3e} cm^-3")
print(f"atom density: {n_atoms:.3e} cm^-3")
print(f"host atoms: {host_atoms}, after removing one O: {host_atoms - 1}")
print(f"cell volume: {volume:.3e} cm^3 = {volume * 1e21:.3f} nm^3")
print(f"cell edge and image distance: {edge * 1e7:.3f} nm")
print(f"defect density, 201-atom host: {n_defect:.3e} cm^-3")
print(f"same density: {n_defect * 1e-21:.3f} nm^-3")
print(f"defect density, nominal 200 atoms: {n_nominal:.3e} cm^-3")
print(f"sphere count, mass density: {rho_counted:.4f} g/cm^3")
print(f"sphere count, defect density: {n_counted:.3e} cm^-3")
print(f"areal density of one cell layer: {areal:.3e} cm^-2")
print(f"disc count, areal density: {areal_counted:.3e} cm^-2")
print(f"rough areal benchmark (input): {areal_benchmark:.0e} cm^-2")
print(f"areal ratio to benchmark: {areal / areal_benchmark:.0f}")
print(f"relative permittivity (input): {eps_r:.1f}")
print(f"oxide thickness (input): {thickness_nm:.1f} nm")
print(f"flat-band shift at cell density: {flatband_shift(n_defect):.2f} V")
for b, cells in zip(benchmarks, clean_cells):
    print(f"rough bulk benchmark (input): {b:.0e} cm^-3")
    print(f"  cell density / benchmark: {n_defect / b:.0f}")
    print(f"  mean defects per cell: {b * volume:.2e}")
    print(f"  atoms per defect: {n_atoms / b:.2e}")
    print(f"  edge of cube with one defect: {b ** (-1 / 3) * 1e7:.1f} nm")
    print(f"  mean neighbour distance in bulk: "
          f"{mean_neighbour_distance(b) * 1e7:.2f} nm")
    print(f"  flat-band shift: {flatband_shift(b) * 1e3:.2f} mV")
    print(f"  clean cells for 95% upper limit: {cells}")
print(f"random-point neighbour distance / formula: {ratio_nn:.4f}")
print(f"zero-count 95% limit on mean count: {mu_zero:.3f}")
print(f"simulated fraction of clean groups: {empty_fraction:.4f}")
print(f"one-count 95% interval, mean: {mu_low:.4f} to {mu_high:.3f}")
print(f"one-count lower density: {mu_low * n_defect:.2e} cm^-3")
print(f"one-count upper density: {mu_high * n_defect:.2e} cm^-3")
print(f"simulated interval tails: {tail_low:.4f}, {tail_high:.4f}")
print("every check passed")
```

Running it gives:

```
mass density (input): 2.20 g/cm^3
molar mass of SiO2: 60.083 g/mol
formula-unit density: 2.205e+22 cm^-3
atom density: 6.615e+22 cm^-3
host atoms: 201, after removing one O: 200
cell volume: 3.038e-21 cm^3 = 3.038 nm^3
cell edge and image distance: 1.448 nm
defect density, 201-atom host: 3.291e+20 cm^-3
same density: 0.329 nm^-3
defect density, nominal 200 atoms: 3.308e+20 cm^-3
sphere count, mass density: 2.2002 g/cm^3
sphere count, defect density: 3.278e+20 cm^-3
areal density of one cell layer: 4.767e+13 cm^-2
disc count, areal density: 4.702e+13 cm^-2
rough areal benchmark (input): 1e+11 cm^-2
areal ratio to benchmark: 477
relative permittivity (input): 3.9
oxide thickness (input): 2.0 nm
flat-band shift at cell density: -3.05 V
rough bulk benchmark (input): 1e+17 cm^-3
  cell density / benchmark: 3291
  mean defects per cell: 3.04e-04
  atoms per defect: 6.62e+05
  edge of cube with one defect: 21.5 nm
  mean neighbour distance in bulk: 11.93 nm
  flat-band shift: -0.93 mV
  clean cells for 95% upper limit: 9860
rough bulk benchmark (input): 1e+18 cm^-3
  cell density / benchmark: 329
  mean defects per cell: 3.04e-03
  atoms per defect: 6.62e+04
  edge of cube with one defect: 10.0 nm
  mean neighbour distance in bulk: 5.54 nm
  flat-band shift: -9.28 mV
  clean cells for 95% upper limit: 986
random-point neighbour distance / formula: 1.0044
zero-count 95% limit on mean count: 2.996
simulated fraction of clean groups: 0.0498
one-count 95% interval, mean: 0.0253 to 5.572
one-count lower density: 8.33e+18 cm^-3
one-count upper density: 1.83e+21 cm^-3
simulated interval tails: 0.0250, 0.0247
every check passed
```
